**Weak-coupling polaron mobility: FHIP against Boltzmann**

The program tests the low-temperature ratio \(\mu_F/\mu_B\simeq\frac{3}{2\beta}\left(1-\frac{41}{18\beta}\right)\), where \(\mu_F\) is the FHIP mobility, \(\mu_B\) the Boltzmann mobility and \(\beta=\hbar\omega/kT\). It solves the linear Boltzmann equation on ladders of energies spaced by one phonon quantum and asserts agreement with a Monte Carlo velocity correlation at \(\beta=3\) (9.92 against 9.88 ± 0.05 for \(\alpha\mu\)). It asserts that the FHIP time integral, the golden rule and the Bessel-function form of the resistance agree, and that the effect of Feynman's variational parameters is proportional to \(\alpha\) at weak coupling. The extrapolated correction coefficient is 2.277, against 41/18 = 2.278. Further assertions cover the small drift of electrons above the phonon energy, the coefficient of the first higher-order correction, which falls as the inverse square of the frequency at high frequency, the crossover function, and the return to the FHIP value when fast momentum-conserving collisions impose a common drift. For rough GaAs-like values at 77 K the output gives a ratio of 0.21, where \(3kT/(2\hbar\omega)\) is 0.28. It also shows that acoustic and piezoelectric scattering, which the model leaves out, are as important as optical phonons in that example.

## Program and output

```python
"""Weak-coupling polaron mobility: FHIP value against Boltzmann value.

Result under test: for low temperature,
    mu_FHIP / mu_Boltzmann = 3/(2 beta) * (1 - 41/(18 beta) + ...),
beta = hbar*omega/(k*T).  FHIP is the weak-coupling-first limit of the
resistance, Boltzmann the zero-frequency-first limit.
Units: hbar = m = omega = 1; energies in hbar*omega.  The Froehlich coupling
alpha multiplies all collision rates, so rates are computed per alpha.
M(s) = 1/mu(s) - s is the memory function, with s = -i*frequency.
N is the thermal phonon number.  C is the linearized collision operator acting
on the p-wave part of the distribution; it links energies differing by 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import minimize
from scipy.special import kve, erfcx


def phonon_number(beta):
    return 1.0 / np.expm1(beta)


class Ladder:
    """Collision operator on energies eps + n, 0 < eps < 1, n = 0, 1, ..."""

    def __init__(self, beta, nodes=300, levels=12):
        x, w = np.polynomial.legendre.leggauss(nodes)
        x, w = (x + 1) / 2, w / 2
        energy = x[:, None]**2 + np.arange(levels)
        self.energy = energy
        self.p = p = np.sqrt(2 * energy)
        self.weight = (2 * x * w)[:, None] * np.sqrt(energy) * np.exp(-beta * energy)
        self.norm = np.sum(self.weight * p * p)
        number = phonon_number(beta)
        low, high = p[:, :-1], p[:, 1:]
        r = low / high
        # angular integrals of 1/|p-p'|^2, without and with the cosine
        ang0 = 2 * np.arctanh(r) / (low * high)
        ang1 = ((1 + r * r) * np.arctanh(r) / r - 1) / (low * high)
        up, down = np.sqrt(2) * number * high, np.sqrt(2) * (number + 1) * low
        self.C = np.zeros((nodes, levels, levels))
        for n in range(levels - 1):
            self.C[:, n, n] += up[:, n] * ang0[:, n]
            self.C[:, n, n + 1] -= up[:, n] * ang1[:, n]
            self.C[:, n + 1, n + 1] += down[:, n] * ang0[:, n]
            self.C[:, n + 1, n] -= down[:, n] * ang1[:, n]

    def mean(self, a, b):
        return np.sum(self.weight * a * b) / self.norm

    def apply(self, a):
        return np.einsum('kij,kj->ki', self.C, a)

    def solve(self, s, rhs):
        matrix = self.C + s * np.eye(self.C.shape[1])
        diagonal = np.einsum('kii->ki', matrix).copy()
        scaled = matrix / diagonal[:, :, None]
        return np.linalg.solve(scaled, (rhs / diagonal)[:, :, None])[:, :, 0]

    def dc_resistance(self):
        return 1 / self.mean(self.p, self.solve(0.0, self.p))

    def memory(self, s):
        # written so that exponentially small real parts keep their precision
        m = self.mean(self.p, self.solve(s, self.apply(self.p)))
        return s * m / (1 - m)


def bessel_resistance(beta):
    """Weak-coupling FHIP resistance per alpha (kve = exp(x)*K1(x))."""
    return 4 * beta**1.5 / (3 * np.sqrt(np.pi)) * phonon_number(beta) * kve(1, beta / 2)


def fhip_integral(beta, nu=0.0, v=3.0, w=3.0):
    """FHIP time integral for the resistance per alpha at frequency nu."""
    R = (v * v - w * w) / (w * w * v)
    a2 = beta**2 / 4 + R * beta / np.tanh(beta * v / 2)
    b = R * beta / np.sinh(beta * v / 2)
    kernel = lambda u: (u * u + a2 - b * np.cos(v * u))**-1.5
    total = sum(0.5 * quad(kernel, 0, np.inf, weight='cos', wvar=f,
                           epsabs=1e-11, limlst=200)[0] for f in (1 + nu, 1 - nu))
    field = beta if nu == 0 else 2 * np.sinh(beta * nu / 2) / nu
    return (beta**1.5 * field * (v / w)**3 * total
            / (3 * np.sqrt(np.pi) * np.sinh(beta / 2)))


def golden_rule(beta, nu):
    """Light absorption by a free thermal electron plus one phonon event."""
    q, wq = np.polynomial.legendre.leggauss(600)
    q, wq = 7.5 * (q + 1), 7.5 * wq
    number = phonon_number(beta)
    S = lambda e: (np.sqrt(beta / (2 * np.pi)) / q
                   * np.exp(-beta * (e - q * q / 2)**2 / (2 * q * q)))
    events = number * S(1 + nu) + (number + 1) * S(nu - 1)
    return -np.expm1(-beta * nu) / (6 * nu) * 2 * np.sqrt(2) * np.sum(wq * q * q * events)


def feynman_parameters(alpha):
    """Zero-temperature Feynman variational v, w and (E + alpha)/alpha^2."""
    t, wt = np.polynomial.legendre.leggauss(200)
    t, wt = 3.5 * (t + 1), 3.5 * wt

    def scaled_energy(z):
        w = z[1]
        v = w * (1 + alpha * z[0])
        root = np.sqrt(w * w - (v * v - w * w) * np.expm1(-v * t * t) / (v * t * t))
        attraction = alpha * v / np.sqrt(np.pi) * np.sum(wt * 2 * np.exp(-t * t) / root)
        return (0.75 * (v - w)**2 / v - attraction + alpha) / alpha**2

    best = minimize(scaled_energy, [0.08, 2.8], method='Nelder-Mead',
                    options={'xatol': 1e-6, 'fatol': 1e-12, 'maxiter': 2000})
    return best.x[1] * (1 + alpha * best.x[0]), best.x[1], best.fun


def monte_carlo_mobility(beta, walkers=300000, events=30):
    """alpha*mu from the velocity correlation of random scattering histories."""
    rng = np.random.default_rng(7)
    number = phonon_number(beta)
    e = rng.gamma(1.5, 1 / beta, walkers)
    p0, c, path = np.sqrt(2 * e), np.ones(walkers), np.zeros(walkers)
    for _ in range(events):
        root = np.sqrt(e)
        up = 2 * number * np.arcsinh(root) / root
        down = 2 * (number + 1) * np.arccosh(np.maximum(root, 1)) / root
        path += np.sqrt(2 * e) * c / (up + down)
        new = np.where(rng.random(walkers) * (up + down) < up, e + 1, e - 1)
        new = np.maximum(new, 1e-14)
        A, B, u = e + new, 2 * np.sqrt(e * new), rng.random(walkers)
        turn = np.clip((A - (A + B)**(1 - u) * np.maximum(A - B, 0)**u) / B, -1, 1)
        azimuth = np.cos(2 * np.pi * rng.random(walkers))
        c = np.clip(c * turn + np.sqrt((1 - c * c) * (1 - turn**2)) * azimuth, -1, 1)
        e = new
    sample = beta / 3 * p0 * path
    return sample.mean(), sample.std() / np.sqrt(walkers)


# ---- the collision operator and its exact dc solution
mc, mc_error = monte_carlo_mobility(3.0)
ladder_mu = 1 / Ladder(3.0).dc_resistance()
assert mc_error < 0.01 * mc and abs(mc - ladder_mu) < 5 * mc_error
for b in (3.0, 8.0, 40.0):
    L = Ladder(b)
    assert abs(L.mean(L.p, L.apply(L.p)) / bessel_resistance(b) - 1) < 1e-6
    assert L.dc_resistance() < bessel_resistance(b)

# ---- FHIP time integral against golden rule and Bessel form
assert abs(fhip_integral(5.0) / bessel_resistance(5.0) - 1) < 1e-6
for nu in (0.05, 0.4):
    assert abs(fhip_integral(5.0, nu) / golden_rule(5.0, nu) - 1) < 1e-6

# ---- variational parameters matter only at higher order in alpha
shift = []
for a in (0.08, 0.04):
    v, w, e2 = feynman_parameters(a)
    assert abs(e2 * 81 + 1) < 0.05
    shift.append(fhip_integral(5.0, 0.0, v, w) / fhip_integral(5.0) - 1)
assert abs(shift[0]) < 0.08 and abs(shift[0] / shift[1] - 2) < 0.2

# ---- low-temperature laws, first correction by extrapolation in 1/beta
coef_mu, coef_ratio = [], []
for b in (80.0, 160.0):
    dc = Ladder(b).dc_resistance()
    coef_mu.append(b * (2 * phonon_number(b) / dc - 1))
    coef_ratio.append(b * (1 - dc / bessel_resistance(b) * 2 * b / 3))
mu_slope = 2 * coef_mu[1] - coef_mu[0]
ratio_slope = 2 * coef_ratio[1] - coef_ratio[0]
assert abs(mu_slope - 55 / 36) < 0.01
assert abs(ratio_slope - 41 / 18) < 0.01

# ---- the cause: drift of the electrons above the emission threshold
L = Ladder(160.0)
phi = L.solve(0.0, L.p)
tail_drift = (phi[:, 1] / L.p[:, 1]) * 2 * phonon_number(160.0)
k = np.argmin(abs(L.energy[:, 0] - 0.01))
drift_numeric, drift_formula = tail_drift[k], 2 * L.energy[k, 0] / 3
assert abs(drift_numeric / drift_formula - 1) < 0.03
trial = L.p * (L.energy < 1)
frozen = L.mean(trial, L.apply(trial)) / L.mean(L.p, trial)**2
frozen_ratio = frozen / L.dc_resistance()
common_ratio = bessel_resistance(160.0) / L.dc_resistance()
assert 1 <= frozen_ratio < 1.02 and common_ratio > 50

# ---- higher orders in the coupling diverge at zero frequency
L = Ladder(8.0)
c1 = L.apply(L.p)
m1, m2, m3 = L.mean(L.p, c1), L.mean(c1, c1), L.mean(c1, L.apply(c1))
kappa3 = m3 - 2 * m1 * m2 + m1**3
for f in (50.0, 100.0):
    assert abs((m1 - L.memory(-1j * f).real) * f * f / kappa3 - 1) < 0.01

# ---- crossover function
cross_error = []
for b in (80.0, 320.0):
    L = Ladder(b)
    dc, fast = L.dc_resistance(), bessel_resistance(b)
    errs = []
    for y in (0.3, 1.0, 3.0):
        h = 2 * y * y * (1 - np.sqrt(np.pi) * y * erfcx(y))
        errs.append(abs((L.memory(-2j * y / np.sqrt(b)).real - dc) / (fast - dc) - h))
    cross_error.append(max(errs))
assert cross_error[1] < 0.02 and cross_error[1] < cross_error[0] / 2

# ---- fast momentum-conserving collisions enforce a common drift
L = Ladder(8.0, nodes=60, levels=5)
p, wgt = L.p.ravel(), L.weight.ravel()
conserving = np.eye(p.size) - np.outer(p, wgt * p) / L.norm
ee_resistance = []
for rate in (0.0, 1000.0):
    phi = np.linalg.solve(block_diag(*L.C) + rate * conserving, p)
    ee_resistance.append(L.norm / np.sum(wgt * p * phi))
assert abs(ee_resistance[0] / Ladder(8.0).dc_resistance() - 1) < 1e-3
assert abs(ee_resistance[1] / bessel_resistance(8.0) - 1) < 0.01

print("CHECKS (hbar=m=omega=1)")
print(f"alpha*mu at beta=3: Monte Carlo {mc:.3f} +- {mc_error:.3f}, ladder {ladder_mu:.3f}")
print(f"slope of mu_B correction: {mu_slope:.4f}; 55/36 = {55/36:.4f}")
print(f"slope of ratio correction: {ratio_slope:.4f}; 41/18 = {41/18:.4f}")
print(f"tail drift/common drift, beta=160, energy {1+L.energy[0,0]*0+0.01:.2f}: "
      f"{drift_numeric:.5f}; formula {drift_formula:.5f}")
print(f"resistance/dc, beta=160: common drift {common_ratio:.1f}, no tail drift {frozen_ratio:.4f}")
print(f"crossover function, largest error: beta=80 {cross_error[0]:.4f}, beta=320 {cross_error[1]:.4f}")
print(f"beta=8, resistance/FHIP: no e-e {ee_resistance[0]/bessel_resistance(8.0):.4f}, "
      f"fast e-e {ee_resistance[1]/bessel_resistance(8.0):.4f}")
print("beta  mu_F/mu_B  3/(2beta)  two-term")
for b in (5.0, 10.0, 20.0, 40.0, 80.0):
    ratio = Ladder(b).dc_resistance() / bessel_resistance(b)
    print(f"{b:4.0f}  {ratio:.5f}    {1.5/b:.5f}    {1.5/b*(1-41/(18*b)):.5f}")

# ---- worked example: rough GaAs-like values
T, mass_ratio, phonon_meV = 77.0, 0.067, 36.0
eps_inf, eps_static, density_cm3 = 10.9, 12.9, 1e13
gap_eV, deform_eV, elastic, piezo_K2 = 1.5, 7.0, 1.4e11, 0.003
m, kT, e, hbar = mass_ratio * sc.m_e, sc.k * T, sc.e, sc.hbar
E_ph = phonon_meV * 1e-3 * e
omega, beta = E_ph / hbar, E_ph / kT
coulomb = e * e / (4 * np.pi * sc.epsilon_0)
alpha = coulomb / hbar * np.sqrt(m / (2 * E_ph)) * (1 / eps_inf - 1 / eps_static)
L = Ladder(beta)
dc, fast = L.dc_resistance(), bessel_resistance(beta)
to_cm2 = 1e4 * e / (m * omega * alpha)
mu_B, mu_F = to_cm2 / dc, to_cm2 / fast
v, w, _ = feynman_parameters(alpha)
mu_F_var = to_cm2 / fhip_integral(beta, 0.0, v, w)
population = L.weight[:, 1:].sum() / L.weight.sum()
loss = L.weight * L.p * L.apply(L.p)
tail_share = loss[:, 1:].sum() / loss.sum()
tail_rate = 2 * alpha * omega / np.sqrt(beta)
print("EXAMPLE (rough GaAs-like values)")
print(f"T {T:.0f} K, mass {mass_ratio} m_e, phonon {phonon_meV:.0f} meV, "
      f"eps {eps_inf} and {eps_static}")
print(f"alpha {alpha:.4f}, beta {beta:.3f}, N {phonon_number(beta):.3e}")
print(f"Boltzmann mobility {mu_B:.3e} cm2/Vs = {mu_B*1e-4:.1f} m2/Vs")
print(f"e/(2 alpha N m omega) {to_cm2/(2*phonon_number(beta)):.3e} cm2/Vs")
print(f"FHIP mobility, alpha->0 form {mu_F:.3e} cm2/Vs = {mu_F*1e-4:.1f} m2/Vs")
print(f"FHIP with Feynman v={v:.4f}, w={w:.3f}: {mu_F_var:.3e} cm2/Vs")
print(f"ratio {mu_F/mu_B:.4f}; 3kT/(2 hbar omega) {1.5/beta:.4f}")
print(f"electrons above phonon energy {population:.3e}; their share of FHIP drag {tail_share:.3f}")
print(f"slow-electron rate 2 alpha N omega {2*alpha*phonon_number(beta)*omega:.3e} 1/s")
print(f"tail emission rate {tail_rate:.3e} 1/s; kT/hbar {kT/hbar:.3e} 1/s")
print("f (THz)  Re M/M_dc Boltzmann  Re M/M_dc golden rule")
for nu in (0.001, 0.01, 0.03, 0.1, 0.3):
    classical = L.memory(-1j * nu / alpha).real / dc
    print(f"{nu*omega/(2*np.pi)*1e-12:.4f}   {classical:.3f}   {golden_rule(beta, nu)/dc:.3f}")

# ---- sizes of neglected effects
eps = eps_static * sc.epsilon_0
n = density_cm3 * 1e6
mu_ac = (2 * np.sqrt(2 * np.pi) * e * hbar**4 * elastic
         / (3 * m**2.5 * kT**1.5 * (deform_eV * e)**2)) * 1e4
mean_k = np.sqrt(2 * m * kT) / hbar * 8 / (3 * np.sqrt(np.pi))
mu_pz = e / m * 2 * np.pi * hbar**3 * mean_k * eps / (kT * e * e * piezo_K2 * m) * 1e4
bh = 24 * m * eps * kT**2 / (hbar**2 * e**2 * n)
mu_ion = (128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5
          / (np.sqrt(m) * e**3 * n * (np.log1p(bh) - bh / (1 + bh)))) * 1e4
debye = np.sqrt(eps * kT / (n * e * e))
log_c = np.log(debye * kT * eps_static / coulomb)
v_tail = np.sqrt(2 * E_ph / m)
ee_rate = 4 * np.pi * n * (coulomb / (eps_static * m))**2 * log_c / v_tail**3
states = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
print("NEGLECTED EFFECTS")
print(f"inputs: gap {gap_eV} eV, deformation potential {deform_eV} eV, "
      f"elastic {elastic:.1e} Pa, K2 {piezo_K2}")
print(f"acoustic-only mobility {mu_ac:.2e} cm2/Vs")
print(f"piezoelectric-only mobility {mu_pz:.2e} cm2/Vs")
print(f"impurity-only mobility at {density_cm3:.0e} cm-3: {mu_ion:.2e} cm2/Vs")
print(f"electron-electron rate of tail {ee_rate:.2e} 1/s")
print(f"density/effective density of states {n/states:.1e}")
print(f"nonparabolicity, phonon energy/gap {E_ph/(gap_eV*e):.3f}")
print(f"threshold broadening hbar*tail rate/kT {hbar*tail_rate/kT:.2f}")
print(f"polaron mass shift alpha/6 {alpha/6:.4f}")
print(f"heating field, thermal speed/mobility {np.sqrt(kT/m)*100/mu_B:.1f} V/cm")
print("no test failed")
```

Printed output:

```
CHECKS (hbar=m=omega=1)
alpha*mu at beta=3: Monte Carlo 9.878 +- 0.053, ladder 9.924
slope of mu_B correction: 1.5276; 55/36 = 1.5278
slope of ratio correction: 2.2765; 41/18 = 2.2778
tail drift/common drift, beta=160, energy 1.01: 0.00673; formula 0.00675
resistance/dc, beta=160: common drift 108.2, no tail drift 1.0069
crossover function, largest error: beta=80 0.0063, beta=320 0.0016
beta=8, resistance/FHIP: no e-e 0.1481, fast e-e 0.9994
beta  mu_F/mu_B  3/(2beta)  two-term
   5  0.22665    0.30000    0.16333
  10  0.12294    0.15000    0.11583
  20  0.06743    0.07500    0.06646
  40  0.03549    0.03750    0.03536
  80  0.01823    0.01875    0.01822
EXAMPLE (rough GaAs-like values)
T 77 K, mass 0.067 m_e, phonon 36 meV, eps 10.9 and 12.9
alpha 0.0716, beta 5.425, N 4.422e-03
Boltzmann mobility 8.899e+05 cm2/Vs = 89.0 m2/Vs
e/(2 alpha N m omega) 7.582e+05 cm2/Vs
FHIP mobility, alpha->0 form 1.862e+05 cm2/Vs = 18.6 m2/Vs
FHIP with Feynman v=3.0072, w=2.991: 1.843e+05 cm2/Vs
ratio 0.2092; 3kT/(2 hbar omega) 0.2765
electrons above phonon energy 1.256e-02; their share of FHIP drag 0.930
slow-electron rate 2 alpha N omega 3.462e+10 1/s
tail emission rate 3.361e+12 1/s; kT/hbar 1.008e+13 1/s
f (THz)  Re M/M_dc Boltzmann  Re M/M_dc golden rule
0.0087   1.009   4.779
0.0870   1.202   4.781
0.2611   2.057   4.796
0.8705   3.913   4.960
2.6114   4.650   6.555
NEGLECTED EFFECTS
inputs: gap 1.5 eV, deformation potential 7.0 eV, elastic 1.4e+11 Pa, K2 0.003
acoustic-only mobility 1.16e+06 cm2/Vs
piezoelectric-only mobility 7.19e+05 cm2/Vs
impurity-only mobility at 1e+13 cm-3: 1.41e+07 cm2/Vs
electron-electron rate of tail 4.87e+08 1/s
density/effective density of states 1.8e-04
nonparabolicity, phonon energy/gap 0.024
threshold broadening hbar*tail rate/kT 0.33
polaron mass shift alpha/6 0.0119
heating field, thermal speed/mobility 14.8 V/cm
no test failed
```
